Fourfold and Sixfold Anisotropy in a Planar Polar Film

**Setting**

A thin ferroelectric film has its polarization P in the film plane. Its magnitude P is fixed and its direction is the angle θ(r). The film has thickness d and gradient energy density (g/2)|∇P|². Since |∇P|² = P²|∇θ|², the energy per area is (J/2)|∇θ|² with J = gP²d. The crystal adds a weak p-fold anisotropy. With K = J/(k_BT) and short-distance cutoff a,

βH = (K/2)∫d²r |∇θ|² − (h/a²)∫d²r cos pθ.

The angle is defined modulo 2π, so vortices of winding ±1 occur. Each carries a small weight y d²r/a². Interactions are taken as short-ranged and isotropic until the electrostatic estimate in part (h). A coupling is called relevant if it grows under coarse-graining, irrelevant if it decays, and marginal if its linear growth rate vanishes.

**(a) Which anisotropy do (001) and (111) films of a cubic perovskite have?**

Let p₁, p₂, p₃ be the components of the unit polarization vector along the cubic axes, and φ its in-plane angle. In a (001) film they are cos φ, sin φ and 0. The lowest anisotropic invariant is

Σpᵢ⁴ = cos⁴φ + sin⁴φ = 1 − ½ sin²2φ = 3/4 + (1/4)cos 4φ,

so p = 4.

In a (111) film, pᵢ = √(2/3) cos(φ − 2πi/3). Then Σpᵢ = 0 and Σpᵢ² = 1, hence p₁p₂ + p₂p₃ + p₃p₁ = −1/2. With e = p₁p₂p₃, each component satisfies

t³ = t/2 + e.

Multiplying by t and summing gives Σpᵢ⁴ = 1/2, which has no angular dependence. Squaring and summing gives Σpᵢ⁶ = 1/4 + 3e². The sixth-order free energy density is

P⁶[α₁₁₁Σpᵢ⁶ + α₁₁₂Σpᵢ⁴(1 − pᵢ²) + α₁₂₃e²].

The middle sum is 1/2 − 1/4 − 3e². The product of the three cosines is cos(3φ)/4, so e = cos(3φ)/(3√6) and e² = (1 + cos 6φ)/108. The angular part is therefore

(3α₁₁₁ − 3α₁₁₂ + α₁₂₃)P⁶ cos(6φ)/108,

so p = 6. Its sign selects the easy directions; a shift of θ makes h positive. This coefficient assumes that the out-of-plane component of P is zero. If that component can respond, the fourth-order energy couples it linearly to P³cos 3φ, and its relaxation adds a term proportional to −P⁶cos² 3φ. That term is again sixfold, so p is unchanged but the coefficient is not.

This needs the symmetry P → −P. Inequivalent interfaces, or a net out-of-plane polarization, permit a cos 3φ term.

**(b) How do weak anisotropy and dilute vortices change with length scale?**

Let the cutoff grow from a to a·e^l. The Gaussian modes removed have wavevectors between e^(−l)/a and 1/a, and each has variance 1/(Kq²). Their contribution to the angle has variance

∫d²q/(2π)² · 1/(Kq²) = (1/2πK)∫dq/q = l/(2πK).

Averaging cos pθ over a Gaussian angle multiplies it by exp(−p² × variance/2) = exp[−p²l/(4πK)]. Measuring area in units of the new cutoff gives a factor e^(2l). Hence

dh/dl = (2 − Δₚ)h,  Δₚ = p²/(4πK).

Here Δₚ is the scaling dimension of cos pθ, whose correlations fall as r^(−2Δₚ). For p = 1 they are the polarization correlations, r^(−η) with η = 2Δ₁ = 1/(2πK).

For vortices of winding mᵢ at rᵢ, write ∇θ = ẑ×∇ψ with ∇²ψ = 2πΣmᵢδ(r − rᵢ), so ψ = Σmⱼ ln|r − rⱼ|. For zero total winding, integration by parts gives

(K/2)∫|∇ψ|² = −(K/2)∫ψ∇²ψ = −πK Σmᵢψ(rᵢ).

The two cross terms of a pair with windings +1 and −1 add to 2πK ln(R/a), where R is the separation; the self-energies belong to y. The pair weight is thus

y²(R/a)^(−2πK) d²r₁d²r₂/a⁴.

A description with cutoff a′ = a·e^l must give the same weight at the same R. This requires y′² = y²e^((4−2πK)l), or

dy/dl = (2 − πK)y.

The vortex dimension is Δᵥ = πK. A stiffer film suppresses vortices but lets the anisotropy survive averaging, so the two tendencies oppose each other.

**(c) Classify p = 4 and p = 6 at the Kosterlitz-Thouless point. For which p can both perturbations be irrelevant?**

Without anisotropy, the Kosterlitz-Thouless point is where vortices become marginal: πK = 2, or K = 2/π for the renormalized stiffness. There

Δₚ = p²/(4π · 2/π) = p²/8.

This gives Δ₄ = 2 and Δ₆ = 9/2. Fourfold anisotropy is marginal and sixfold anisotropy is irrelevant.

At any K the product of the dimensions is

ΔₚΔᵥ = [p²/(4πK)]·πK = p²/4.

If both exceed 2, the product exceeds 4, which requires p > 4. The interval is then

2/π < K < p²/(8π).

For p = 6 it is 0.637 < K < 1.432. For p = 4 it has shrunk to the single point K = 2/π, and at any other K one of the two couplings grows.

**(d) How do the two perturbations feed back on K?**

Impose a uniform gradient u, so that θ → θ + u·r. The stiffness is read from the free energy per area (in units of k_BT), Ku²/2.

For the anisotropy, the first-order average vanishes because a common rotation of all angles costs no gradient energy. The second-order term is −½ times the mean square of (h/a²)∫cos pθ. In the product of two cosines, the part depending on the sum of angles averages to zero for the same reason. The remaining part gives, per area,

−(h²/4a⁴)∫d²r (r/a)^(−2Δₚ) cos(p u·r).

Since cos z ≈ 1 − z²/2 and the angular mean of (u·r)² is u²r²/2, the u² term is

+(h²p²u²/16a⁴)∫d²r r²(r/a)^(−2Δₚ).

Raising the cutoff by dl removes the shell a < r < a(1 + dl), where the integral is 2πa⁴dl. Equating the result to ½u²dK gives dK = (π/4)p²h²dl. The stiffness rises because the anisotropy resists a twist.

For vortices, consider a pair separated by R along x, with u along y. On a vertical line passing between them, θ changes continuously by ±2π from one far edge to the other; on other lines the change is zero. The cross term K∫u·∇θ is therefore ±2πKuR. For a general orientation R is replaced by its component normal to u, written R_⊥. Summing over both orientations, the free energy per area is

−(y²/a⁴)∫d²R (R/a)^(−2πK) cosh(2πKuR_⊥).

With cosh z ≈ 1 + z²/2 and R_⊥² → R²/2, its u² term is −(π²K²y²u²/a⁴)∫d²R R²(R/a)^(−2πK). The shell gives −2π³K²y²u²dl. This equals ½u²dK, so dK = −4π³K²y²dl. Pairs orient in the gradient and screen it. Together,

dK/dl = (π/4)p²h² − 4π³K²y²

to second order in the couplings.

**(e) Show that weak sixfold anisotropy leaves a phase of finite width, and identify its neighbours.**

Linear irrelevance is not quite enough, because K drifts. Choose K₁ < K₀ < K₂ inside the interval of part (c), where K₀ is the starting stiffness. While K stays between K₁ and K₂, h decays at least as fast as e^(−λₕl) and y at least as fast as e^(−λᵥl), with

λₕ = 9/(πK₂) − 2 > 0,  λᵥ = πK₁ − 2 > 0.

For p = 6 the total upward drift is at most

9πh₀² ∫₀^∞ e^(−2λₕl)dl = 9πh₀²/(2λₕ),

and the total downward drift is at most 2π³K₂²y₀²/λᵥ. If these are smaller than K₂ − K₀ and K₀ − K₁, K cannot leave the strip. Both couplings then vanish at large scale and K tends to a constant K*. Using the initial decay rates,

K* ≈ K₀ + 9πh₀²/[2(Δ₆ − 2)] − 2π³K₀²y₀²/(πK₀ − 2).

The phase has correlations r^(−η) with η = 1/(2πK*). It has no long-range polar order, yet its correlation length is infinite. Since 2/π < K* < 9/(2π),

1/9 < η < 1/4.

For smaller renormalized K vortices proliferate and correlations decay exponentially. For larger K the sixfold term grows and P locks to one of six directions. At fixed J these are the high- and low-temperature sides. The argument covers weak coupling; it does not show that the phase survives strong anisotropy.

**(f) What replaces this phase when p = 4?**

Write K = (2/π)(1 + x) and v = 2y. For small x, Δ₄ = 2/(1 + x) ≈ 2 − 2x and Δᵥ = 2 + 2x. Substitution in the flow gives

dh/dl = 2xh,  dv/dl = −2xv,  dx/dl = 2π²(h² − v²).

For the last equation, dK/dl = 4πh² − 4π³(4/π²)(v²/4) = 4π(h² − v²), and dx = (π/2)dK. To this order there is a line of fixed points with nonzero couplings, x = 0 and |h| = v. Without vortices the same equation gives dx/dl > 0 at x = 0, after which h grows: marginality is a statement about the linear flow and does not make the anisotropy harmless.

Near a fixed point with |h| = h*, let w = h² − v². Then

dw/dl = 4x(h² + v²) ≈ 8h*²x,  dx/dl = 2π²w.

Combining them, d²x/dl² = 16π²h*²x. The growing solution has rate 4πh*. If this solution carries x to positive values, the fourfold term wins and the film locks; if it carries x to negative values, vortices win and the film disorders. The fixed line therefore describes a continuous transition between two phases, and there is no intermediate phase of finite width.

A small distance τ from the transition becomes of order one when τe^(4πh*l) ≈ 1, so the correlation length grows as τ^(−ν), with

ν ≈ 1/(4πh*).

At h* = 0.05 this leading-order value is about 1.6. Linearizing the flow of part (d) there gives 1.7, and terms omitted from that flow may matter equally. The exponent varies with the anisotropy and diverges as h* → 0. A numerical linearization of the full flow at h = 0.002 gave a rate of 0.02505, against 4πh = 0.02513.

**(g) Test the anisotropy dimensions on a lattice that contains vortices.**

Take a periodic strip L sites wide, built up row by row. In the Gaussian description the mean angle of a row changes with weight exp[−LK(δθ̄)²/2]. Its Fourier component of integer charge n is reduced by exp[−n²/(2LK)] per row. The charge-1 gap, 1/(2LK), multiplied by L/(2π), is Δ₁ = 1/(4πK). Anisotropy couples the states of charge ±p/2. The modes other than the mean angle have variance (ln L)/(2πK) plus a constant, so the summed coupling of a row varies as

L · L^(−p²/(4πK)) = L^(1−Δₚ).

Its dependence on width measures Δₚ, and the prediction is Δₚ = p²Δ₁. Strips with periodic-Gaussian (Villain) bonds, which include vortices, and with 11 allowed angles per site gave these values at bare K = 0.95:

- p = 4: 1.254 from widths 3 and 4, 1.295 from widths 4 and 5; predicted 1.356.
- p = 6: 2.824 and then 2.903; predicted 3.051.

At the same K, fourfold anisotropy is thus relevant and sixfold irrelevant. The last sixfold value is 4.8% below its prediction, and both sequences move towards theirs.

At bare K = 0.704, where Δ₁ = 1/8 at width 4, the measured fourfold dimension is 1.73 against a predicted 2.01. This K lies below the transition of the Villain strips, which is near bare K = 0.75. Vortices are therefore weakly relevant here, and Δ₁ drifts upward with width (0.125, 0.126, 0.127 at widths 4, 5, 6). At K = 0.75 widths 4 and 5 give 1.63 against 16Δ₁ = 1.82. With shortfalls of 10 to 14%, such narrow strips give only a coarse check of Δₚ = p²Δ₁; the marginality rests on part (c). Cosine bonds at J/(k_BT) = 1.25 do worse, with a sixfold dimension 19% below its prediction. Their charge-3 to charge-1 gap ratio at width 5 is 8.26, where the Gaussian value is 9 and the Villain strip gives 8.93. This suggests, without proving it, that the error comes from the non-quadratic bond energy.

**(h) Evaluate the model for a 2 nm (111) film at 300 K, and decide whether the result applies to a real film.**

Take rough BaTiO₃-like inputs: P = 25 μC/cm² (0.25 C/m²), g = 3×10⁻¹¹ J m³/C², and 5×10⁹ J m⁹/C⁶ for the magnitude of the coefficient combination in part (a). The last is an order-of-magnitude assumption; relaxation of the out-of-plane component, left out here, can change the sixfold term by a comparable amount. Published BaTiO₃ coefficient sets give from about 7×10⁹ to 5×10¹⁰ for this combination, and above about 3×10¹⁰ the flow below ends in a locked film at 300 K. Let a = d = 2 nm. Then

J = (3×10⁻¹¹)(0.25)²(2×10⁻⁹) J = 23.4 meV,

and K₀ = 0.905. The sixfold energy density is (5×10⁹)(0.25)⁶/108 J/m³ = 0.0113 J/cm³. Multiplied by da² and divided by k_BT, it gives h₀ = 0.0218. An assumed core energy π²J/2 = 115.5 meV gives y₀ = 0.0115.

The initial dimensions are 3.16 for the anisotropy and 2.84 for vortices, so both decay. The estimate in part (e) becomes

K* ≈ 0.9054 + 0.0058 − 0.0079 ≈ 0.903.

Integration of the flow also gives 0.903, and η = 0.176. At fixed J, and with K replaced by its bare value J/(k_BT), the boundaries are

T_upper = πJ/(2k_B) ≈ 427 K,  T_lower = 2πJ/(9k_B) ≈ 190 K.

These are outer estimates, and the numerical output lists the same bare values. Near the upper boundary vortices decay slowly and lower K appreciably; near the lower one the sixfold term decays slowly and raises K. Both effects narrow the interval: integrating the flow with the same inputs, and with K, h and y recomputed at each temperature, gives about 210 to 364 K. The upper value depends on the assumed core energy: it is 331 K for a core energy 20% lower and 387 K for one 20% higher.

All these numbers belong to the idealized model. The chosen g is close to the shear coefficient G₄₄ of BaTiO₃, which is the transverse coefficient for variations along a cube axis of a (001) film. In the (111) plane the cubic gradient tensor gives (G₁₁ − G₁₂ + 4G₄₄)/6 for transverse and (G₁₁ + G₁₂)/2 + G₄₄ for longitudinal variations. One published set, G₁₁ = 51, G₁₂ = −2, G₄₄ = 2 in units of 10⁻¹¹ J m³/C², makes these 1.0×10⁻¹⁰ and 2.65×10⁻¹⁰. The transverse value alone gives K₀ ≈ 3.1, on the locked side before any electrostatics is added. One assumption that fails badly in a real film is isotropic stiffness, because a longitudinal variation of P creates charge ρ = −∇·P. Let metal electrodes lie on both faces, with screening length λ = 0.010 nm, and let the film have out-of-plane relative permittivity ε_z = 50, both rough. For variations much longer than d, half the charge is screened at each face, which puts the surface at potential ρdλ/(2ε₀). Inside, the potential exceeds this by ρz(d − z)/(2ε₀ε_z), whose mean over z is ρd²/(12ε₀ε_z). The energy density is half of ρ times the mean potential, so the gradient coefficient for longitudinal variations gains

d²/(12ε₀ε_z) + λd/(2ε₀) = 1.88×10⁻⁹ J m³/C².

This is far larger than g, and at long wavelength the longitudinal stiffness is 64 times the transverse one. At wavevector 1/d the factor is about 53 if the in-plane permittivity is also 50.

For small fluctuations about a uniform direction, the angular average of 1/(K_T cos²χ + K_L sin²χ) is 1/√(K_TK_L), where χ is the angle between the wavevector and the uniform polarization, and K_T, K_L are the transverse and longitudinal stiffnesses. The effective K is therefore 0.905√63.7 ≈ 7.2. The sixfold dimension falls to 0.40, far below 2, so the anisotropy is relevant. This harmonic estimate omits vortices and the further renormalization of the two stiffnesses, but it points to a locked film at 300 K. The interval from 190 to 427 K is thus no prediction for BaTiO₃. Fixed P is also doubtful near its upper end, which is close to the bulk Curie temperature of roughly 400 K, and a film about five lattice constants thick strains the continuum description.

Even with isotropic stiffness, symmetry-breaking fields limit the algebraic range. A coupling hₙ of dimension Δₙ < 2 reaches order one at

ℓ = a hₙ^(−1/(2−Δₙ)).

In a film without metal electrodes, which would short out such a field, a stray in-plane field of 0.001 MV/cm gives h₁ = EPda²/(k_BT) = 0.048 and ℓ ≈ 10 nm. A threefold term h₃ = 0.01 from unequal interfaces has dimension 0.79 and gives ℓ ≈ 90 nm. These lengths hold K fixed; the growing coupling also raises K, which shortens the second to roughly 70 nm. Observing the intermediate phase over a wider range would require smaller fields, closely matched interfaces and much weaker electrostatic stiffening than in this example. Removing the electrodes does not provide the last of these: at long wavelength it leaves the polarization charge less screened and makes the stiffening stronger. Even surroundings of relative permittivity 300 screen better than these electrodes only for variations with inverse wavevector below about 3 nm. The main values used here are collected in the numerical output.

Numbers as computed

```
Gaussian log slope x 2pi (theory 1): 0.9999
vortex-pair log slope / 2pi K (theory 1): 1.0020
cluster stiffness, brute force / formula: 0.9992
dimension at K=2/pi, p=4: 2.000
dimension at K=2/pi, p=6: 4.500
p=6 window in K: 0.6366 to 1.4324
residual after 16 steps, width 3, charge 3: free 7.4e-06, charge restored 2.0e-15
Villain strip, bare K = 0.95: spin dimension 0.0847
  p=4 dimension, widths 3-4: 1.254, widths 4-5: 1.295, p^2 x spin: 1.356
  p=6 dimension, widths 3-4: 2.824, widths 4-5: 2.903, p^2 x spin: 3.051
cosine strip, J/kBT = 1.25: p=6 dimension, widths 4-5: 2.652, 36 x spin: 3.262
p=6 relative error, Villain: -0.048, cosine: -0.187
charge-3/charge-1 gap (theory 9), width 5, Villain: 8.927, cosine: 8.263
Villain strip, bare K at finite-size KT point: 0.7043
  p=4 dimension there: 1.734, 16 x spin: 2.008
p=4 unstable rate at h=0.002: 0.02505, 4 pi h: 0.02513
p=4 exponent nu from 1/(4 pi h) at h=0.05: 1.592
p=4 growing coupling, K 2% above / below 2/pi: anisotropy / vortices
film temperature: 300 K
film thickness and cutoff: 2.0 nm
polarization: 25 uC/cm2
gradient coefficient: 3.0e-11 J m3/C2
sixth-order coefficient combination: 5.0e+09 J m9/C6
stiffness J: 23.41 meV
initial K: 0.9054
sixfold energy density amplitude: 0.0113 J/cm3
initial h6: 0.0218
assumed core energy: 115.5 meV
initial vortex fugacity: 0.01147
upper boundary (KT) at fixed J: 426.6 K
lower boundary (locking) at fixed J: 189.6 K
dimensions at initial K: sixfold 3.164, vortex 2.844
flow endpoint K*: 0.90322, second-order estimate: 0.90323
correlation exponent eta: 0.1762
out-of-plane relative permittivity: 50
electrode screening length: 0.010 nm
electrostatic gradient coefficient: 1.882e-09 J m3/C2
longitudinal / transverse stiffness: 63.7
spin-wave K with electrostatics: 7.23
sixfold dimension at that K: 0.396
stray in-plane field: 0.0010 MV/cm, h1: 0.0483
length where stray field wins: 9.8 nm
threefold dimension at K*: 0.793
length where threefold h3=0.01 wins: 91 nm
```
